# Gerischer distributions of empty and filled redox states

A redox centre beside a metal electrode has an electron level that moves as the surrounding nuclei move. The Gerischer distributions describe where that level lies when the centre is empty and where it lies when the centre is filled. This guide derives them twice. At each **Predict** prompt, cover the lines below it and commit to an answer before reading on.

## The system and the conventions

Take a model gate oxide with identical, independent point defects next to a metal gate. Each defect holds either no transferable electron (the oxidised form, "ox") or one (the reduced form, "red"). Their number densities are $c_{ox}$ and $c_{red}$. Both forms have a non-degenerate electronic state, and all defects sit at the same electrostatic potential.

The nuclei of the oxide are classical and have temperature $T$; $k$ is the Boltzmann constant. Coupling to the metal is weak enough to leave the potential energies $U_{ox}$ and $U_{red}$ of the two forms unchanged. Electron energies increase upwards from a zero shared by metal and defect.

For a given arrangement of the nuclei, define the **vertical level**

$$X = U_{red} - U_{ox}.$$

It is the energy an electron must have to enter the defect while the nuclei stay fixed. The same energy is released to the electron when it leaves at that arrangement. An oxidised defect with $X=E$ therefore offers an empty level at $E$, and a reduced defect with $X=E$ offers a filled level at $E$.

Let $W_{ox}(E)$ be the probability density of $X$ among oxidised defects, and $W_{red}(E)$ its density among reduced defects. Each has the unit of inverse energy and integrates to one.

With configuration integrals $Z=\int e^{-U/kT}\,d(\text{nuclei})$, the standard level is the free energy difference

$$E_0=-kT\ln\frac{Z_{red}}{Z_{ox}}.$$

The **Nernst level** $E_N$ is the chemical potential of the metal's electrons at which the densities $c_{ox}$ and $c_{red}$ are in equilibrium with the metal.

**Predict.** The medium relaxes around an electron once the electron is on the defect. Does this put the filled levels above or below the empty ones?

Relaxation favours arrangements in which the electron has a lower energy, so the filled levels should lie lower on average. Both routes will confirm this and supply the distance.

## Route 1: count nuclear arrangements

### Step 1. Write the two potentials

Let the medium be harmonic, with coordinates $q_i$ and force constants $\kappa_i$. Adding the electron shifts the equilibrium positions by $d_i$ and leaves the force constants unchanged:

$$U_{ox}=\sum_i \tfrac12\kappa_i q_i^2,\qquad
U_{red}=E_0+\sum_i \tfrac12\kappa_i(q_i-d_i)^2.$$

The constant in $U_{red}$ is indeed the standard level. Shifting the integration variables gives $Z_{red}=Z_{ox}e^{-E_0/kT}$, which is the definition of $E_0$.

Define the reorganisation energy

$$\lambda=\sum_i\tfrac12\kappa_i d_i^2>0.$$

It is the energy stored in the medium when a reduced defect has the equilibrium arrangement of the oxidised form.

**Predict.** Both potentials are quadratic in $q_i$. What is the highest power of $q_i$ in their difference?

The squares cancel, and a linear function remains:

$$X=E_0+\lambda-\sum_i\kappa_i d_i q_i.$$

### Step 2. Reduce many coordinates to one

Use scaled coordinates $x_i=\sqrt{\kappa_i}\,q_i$ and the vector $D_i=\sqrt{\kappa_i}\,d_i$. Then $|D|^2=2\lambda$, and

$$U_{ox}=\tfrac12|x|^2,\qquad X=E_0+\lambda-D\cdot x.$$

Rotate the axes so that one of them points along $D$, and call the coordinate on that axis $y$. A rotation preserves $|x|^2$, so $y$ is statistically independent of the other coordinates. Those coordinates integrate out, leaving

$$p_{ox}(y)=\frac{e^{-y^2/2kT}}{\sqrt{2\pi kT}},\qquad X=E_0+\lambda-\sqrt{2\lambda}\,y.$$

**Predict.** The variance of $y$ is $kT$. What is the variance of $X$?

A linear map multiplies the variance by the square of its slope. The slope is $-\sqrt{2\lambda}$, so the variance of $X$ is $2\lambda kT$.

### Step 3. Change the variable from $y$ to $E$

Setting $X=E$ gives $y=(E_0+\lambda-E)/\sqrt{2\lambda}$ and $|dy/dE|=1/\sqrt{2\lambda}$. Hence

$$W_{ox}(E)=\frac{1}{\sqrt{4\pi\lambda kT}}
\exp\!\left[-\frac{(E-E_0-\lambda)^2}{4\lambda kT}\right].$$

For the reduced form, $U_{red}=E_0+\tfrac12|x-D|^2$. The coordinate $y$ is now centred at $|D|=\sqrt{2\lambda}$, with the same variance $kT$.

**Predict.** Where does this move the centre of $X$?

Insert $y=\sqrt{2\lambda}$ into the linear expression for $X$. The centre becomes $E_0+\lambda-2\lambda=E_0-\lambda$, and therefore

$$W_{red}(E)=\frac{1}{\sqrt{4\pi\lambda kT}}
\exp\!\left[-\frac{(E-E_0+\lambda)^2}{4\lambda kT}\right].$$

### Step 4. Divide the distributions

The prefactors cancel. The exponents combine to

$$\frac{(E-E_0+\lambda)^2-(E-E_0-\lambda)^2}{4\lambda kT}
=\frac{4\lambda(E-E_0)}{4\lambda kT},$$

so that

$$\frac{W_{ox}(E)}{W_{red}(E)}=e^{(E-E_0)/kT}.$$

The reorganisation energy has dropped out of the ratio.

### Step 5. Find the crossing and identify it

The condition $c_{ox}W_{ox}=c_{red}W_{red}$ requires $e^{(E-E_0)/kT}=c_{red}/c_{ox}$. The left side increases with $E$, so there is one crossing, at

$$E=E_0+kT\ln\frac{c_{red}}{c_{ox}}.$$

To identify this energy, let the defects exchange electrons with a metal of chemical potential $E_N$. In the grand canonical ensemble the oxidised form has weight $Z_{ox}$, and the reduced form, with one more electron, has weight $Z_{red}e^{E_N/kT}$. Thus

$$\frac{c_{red}}{c_{ox}}=\frac{Z_{red}}{Z_{ox}}e^{E_N/kT}=e^{(E_N-E_0)/kT}.$$

Solving for $E_N$ gives the crossing energy. The weighted distributions cross at the Nernst level, which completes Route 1.

## Route 2: charge the defect gradually

This route needs no explicit form of the potentials. It starts again from $X$, $E_0$ and the two distributions as defined at the beginning.

### Step 1. Introduce a charging parameter

Define a family of potentials by

$$U_s=U_{ox}+sX.$$

The value $s=0$ gives the oxidised form and $s=1$ the reduced form. Other values describe auxiliary systems that carry a fraction $s$ of the electron's coupling. Let $A(s)=-kT\ln\int e^{-U_s/kT}\,d(\text{nuclei})$ be their free energy, and let $\langle\cdot\rangle_s$ denote the thermal average with $U_s$.

**Predict.** What is the slope of $A(s)$?

Differentiating the logarithm brings down $X$ from the exponent:

$$\frac{dA}{ds}=\langle X\rangle_s.$$

### Step 2. State the response of the medium

The premise is that the medium responds linearly: on an open interval containing $s=0$ and $s=1$, the mean level falls in proportion to the charge,

$$\langle X\rangle_s=a-2\lambda s.$$

This equation defines $\lambda$ for Route 2 as half the drop of the mean level between the two forms. Integrating from zero gives

$$A(s)-A(0)=as-\lambda s^2.$$

**Predict.** Which known quantity fixes $a$?

The total charging free energy is the standard level, $A(1)-A(0)=E_0$. Hence $a=E_0+\lambda$.

### Step 3. Read the distribution from the free energy

Adding $uX$ to $U_s$ gives $U_{s+u}$. The average of an exponential of $X$ is therefore a ratio of configuration integrals:

$$\left\langle e^{-uX/kT}\right\rangle_s
=e^{-[A(s+u)-A(s)]/kT}.$$

Inserting the quadratic free energy gives

$$A(s+u)-A(s)=m_su-\lambda u^2,\qquad m_s=E_0+\lambda-2\lambda s,$$

and so

$$\left\langle e^{-uX/kT}\right\rangle_s
=\exp\!\left[-\frac{m_su}{kT}+\frac{\lambda u^2}{kT}\right].$$

**Predict.** A Gaussian variable of mean $m$ and variance $\sigma^2$ has the average $\exp[-mu/kT+\sigma^2u^2/2(kT)^2]$. What is $\sigma^2$ here?

Matching the quadratic terms gives $\sigma^2=2\lambda kT$. A moment generating function that is finite on an open interval around $u=0$ determines its distribution, so $X$ is Gaussian. Its mean is $m_0=E_0+\lambda$ in the oxidised form and $m_1=E_0-\lambda$ in the reduced form. These are the two normalised Gaussians of Route 1. If the variance is not zero, $\lambda$ is positive, and the filled levels lie lower on average.

### Step 4. Obtain the ratio by reweighting

The ratio can be found without using the Gaussians. Since $U_{red}=U_{ox}+X$,

$$W_{red}(E)=\frac{1}{Z_{red}}\int\delta(E-X)\,e^{-U_{ox}/kT}e^{-X/kT}\,d(\text{nuclei}).$$

**Predict.** What may replace $X$ in the last exponential?

The delta function sets $X=E$, so $e^{-E/kT}$ comes out of the integral. What remains is $Z_{ox}W_{ox}(E)$. With $Z_{ox}/Z_{red}=e^{E_0/kT}$,

$$W_{red}(E)=e^{-(E-E_0)/kT}\,W_{ox}(E).$$

This is the same ratio. Linear response was not used in this step.

### Step 5. Balance the electron exchange

At equilibrium the metal's levels have the Fermi–Dirac occupation

$$f(E)=\frac{1}{1+e^{(E-E_N)/kT}}.$$

Let electrons transfer elastically at fixed nuclei, with a common factor $g(E)$ for both directions that contains the coupling and the metal's density of states. Let $g(E_N)>0$. Detailed balance at energy $E$ requires

$$g\,c_{ox}W_{ox}\,f=g\,c_{red}W_{red}\,(1-f).$$

**Predict.** At which energy do the two occupation factors cancel?

They cancel where $f=\tfrac12$, which is $E=E_N$. There $c_{ox}W_{ox}=c_{red}W_{red}$. Inserting the ratio from Step 4 gives $e^{(E_N-E_0)/kT}=c_{red}/c_{ox}$, or

$$E_N=E_0+kT\ln\frac{c_{red}}{c_{ox}}.$$

Route 2 thus reaches the crossing through electron exchange, where Route 1 used grand canonical weights.

## Put numbers into the model

Use an assumed reorganisation energy of 0.7 eV at both 233 K and 298 K. Let the assumed densities be $c_{ox}=$ 10¹⁸ cm$^{-3}$ and $c_{red}=$ 10¹⁷ cm$^{-3}$. Energies are quoted relative to $E_0$, so no value of $E_0$ is needed.

**Predict.** On cooling, which of these change: the centres, the widths, the crossing?

The centres stay at $E_0\pm\lambda$ because $\lambda$ is held fixed. The widths and the crossing change:

| Quantity | 233 K | 298 K |
|---|---:|---:|
| $kT$ (meV) | 20.1 | 25.7 |
| Standard deviation $\sqrt{2\lambda kT}$ (eV) | 0.168 | 0.190 |
| Peak height $1/\sqrt{4\pi\lambda kT}$ (eV$^{-1}$) | 2.38 | 2.10 |
| $W_{ox}(E_0)=W_{red}(E_0)$ (eV$^{-1}$) | 3.90 × 10⁻⁴ | 0.00231 |
| $E_N-E_0$ (meV) | −46.2 | −59.1 |
| $c_{ox}W_{ox}(E_N)$ (cm$^{-3}$ eV$^{-1}$) | 1.19 × 10¹⁴ | 6.96 × 10¹⁴ |

Cooling makes each distribution narrower and its peak higher, yet lowers its value at $E_0$. At that energy both distributions equal the peak height times $e^{-\lambda/4kT}$, with $\lambda/4=$ 175 meV. Most defects are empty in this example, so the Nernst level lies below $E_0$. It moves towards $E_0$ on cooling because the density ratio is fixed and $kT$ falls.

### Check yourself

1. By what factor does $W_{ox}$ exceed $W_{red}$ at an energy 0.1 eV above $E_0$?
2. What fraction of the oxidised defects has its empty level below $E_0$?

**Answers.** For the first question, the ratio $e^{(E-E_0)/kT}$ gives 146 at 233 K and 49.1 at 298 K.

For the second, integrate $W_{ox}$ up to $E_0$. This limit lies $\lambda$ below the centre, so the fraction is

$$\tfrac12\,\mathrm{erfc}\!\left(\tfrac12\sqrt{\lambda/kT}\right).$$

It equals 1.49 × 10⁻⁵ at 233 K and 1.11 × 10⁻⁴ at 298 K.

## What each route assumes

**Both routes** assume the conventions set out at the start: classical nuclei in thermal equilibrium within each form, independent and identical defects, non-degenerate electronic states, and weak coupling to the metal. 

**Route 1** assumes harmonic potentials with the same force constants in both forms. These premises make $\lambda$ a mechanical quantity, given by force constants and displacements. If those are independent of temperature, so is $\lambda$, and the variance is proportional to $T$. The Nernst level follows from grand canonical equilibrium with the metal.

**Route 2** assumes that the mean vertical level responds linearly to the charging parameter on an open interval containing both forms. It gives the variance $2\lambda kT$ at each temperature, but does not establish that $\lambda$ is the same at different temperatures. The Nernst level follows from detailed balance of elastic exchange at fixed nuclei with a metal that has Fermi–Dirac occupation.

The harmonic medium of Route 1 satisfies the premise of Route 2. With $U_s=\tfrac12|x|^2+s(E_0+\lambda-D\cdot x)$, the mean of $x$ is $sD$. The mean level is then $E_0+\lambda-2\lambda s$, so the two definitions of $\lambda$ agree.

The ratio $W_{ox}/W_{red}$ rests on less than the Gaussian shapes do. The reweighting step needs classical Boltzmann statistics and the definitions of $X$ and $E_0$, but neither harmonic potentials nor linear response.